\section*{Strain shifts and heavy–light hole splitting in In0.2Ga0.8As on GaAs(001)}

\section*{Problem}

A thin layer of In$_{0.2}$Ga$_{0.8}$As grows coherently on a thick GaAs(001) substrate: its in-plane lattice spacing is forced to equal that of the unstrained substrate, while its top surface is free. Take $z$ along the growth direction.

\begin{enumerate}
\item[(a)] Find the strains $e_{xx}=e_{yy}$ and $e_{zz}$.
\item[(b)] Find the hydrostatic shift of the band gap, that is, the shift of the conduction edge relative to the mean energy of the six valence states at $\mathbf k=0$.
\item[(c)] Find the splitting $\delta=E_{\rm hh}-E_{\rm lh}$ of the heavy-hole and light-hole edges, including the coupling of the light hole to the split-off band.
\item[(d)] By how much does the gap to each of these two edges change?
\end{enumerate}

Take the following rounded values as assumed inputs that define the model, not as quoted measurements, and interpolate linearly in the indium fraction $x=0.2$.

\begin{center}
\begin{tabular}{lccc}
 & GaAs & InAs & alloy \\
lattice constant $a$ (nm) & 0.5653 & 0.6058 & 0.5734 \\
$C_{11}$ (GPa) & 122 & 83 & 114.2 \\
$C_{12}$ (GPa) & 57 & 45 & 54.6 \\
gap potential $a_g$ (eV) & $-8.3$ & $-6.1$ & $-7.86$ \\
shear potential $b$ (eV) & $-2.0$ & $-1.8$ & $-1.96$ \\
spin-orbit splitting $\Delta$ (meV) & 340 & 390 & 350
\end{tabular}
\end{center}

Each alloy entry is $0.8$ times the GaAs value plus $0.2$ times the InAs value. Compression counts as negative strain. All band energies are electron energies, so the valence edge nearest the gap is the highest valence level. Shifts refer to the unstrained alloy of the same composition, not to GaAs.

\section*{Hints}

\begin{enumerate}
\item The substrate fixes the in-plane strain. The layer is free to choose $e_{zz}$, and it chooses the value of least elastic energy.
\item To first order, the relative volume change is the sum of the three diagonal strains. A strain that leaves this sum at zero cannot move the mean valence energy to first order.
\item Treat the valence states first as three $p$-like orbitals $X$, $Y$, $Z$ without spin. Which of them still have equal energies when $e_{xx}=e_{yy}\neq e_{zz}$?
\item Now write the spin-orbit states with $m_j=\tfrac32$ and $m_j=\tfrac12$ in terms of these orbitals. The strain conserves $m_j$. How many states are there for each value?
\end{enumerate}

\section*{Solution}

\subsection*{(a) Strains}

Strain is measured relative to the layer's own unstrained lattice constant, so
\begin{equation}
e_{xx}=e_{yy}=\frac{a_{\rm GaAs}-a_{\rm layer}}{a_{\rm layer}}
=\frac{0.5653-0.5734}{0.5734}=-1.4126\,\% .
\end{equation}
The layer is compressed in its plane. For a cubic crystal the elastic energy per volume is
\begin{align}
U={}&\tfrac12C_{11}(e_{xx}^2+e_{yy}^2+e_{zz}^2)
+C_{12}(e_{xx}e_{yy}+e_{yy}e_{zz}+e_{zz}e_{xx})\nonumber\\
&+2C_{44}(e_{xy}^2+e_{yz}^2+e_{zx}^2).
\end{align}
The substrate fixes $e_{xx}=e_{yy}$ and $e_{xy}=0$. The shears $e_{yz}$ and $e_{zx}$ enter only through their squares, with $C_{44}>0$, so they vanish at the minimum. The remaining condition is
\begin{equation}
\frac{\partial U}{\partial e_{zz}}=C_{11}e_{zz}+2C_{12}e_{xx}=0
\quad\Longrightarrow\quad
e_{zz}=-2\,\frac{C_{12}}{C_{11}}\,e_{xx}.
\end{equation}
The derivative is the stress $\sigma_{zz}$, which must vanish at a free surface. The second derivative is $C_{11}>0$, so this is a minimum. Numerically,
\begin{equation}
e_{zz}=-2\times\frac{54.6}{114.2}\times(-1.4126\,\%)=+1.3508\,\% .
\end{equation}
The layer expands along the growth direction. The result requires linear elasticity and a layer that has not relaxed by forming dislocations; a layer that is too thick does relax, and $e_{xx}$ is then smaller in magnitude.

\subsection*{(b) Hydrostatic gap shift}

The relative volume change is
\begin{equation}
(1+e_{xx})^2(1+e_{zz})-1=T+\text{second and third order},\qquad T=2e_{xx}+e_{zz}.
\end{equation}
Here
\begin{equation}
T=2(-1.4126\,\%)+1.3508\,\%\approx-1.474\,\% ,
\end{equation}
whereas the full product gives $-1.492\,\%$. The neglected terms are about one per cent of $T$.

The conduction edge is a single $s$-like orbital level. In a cubic crystal the three axes are equivalent, so its linear response has the same coefficient for $e_{xx}$, $e_{yy}$ and $e_{zz}$: it shifts by $a_cT$. The mean valence energy likewise shifts by some $a_vT$. With $a_g=a_c-a_v$,
\begin{equation}
\delta E_{\rm hyd}=a_gT=(-7.86\ {\rm eV})(-0.01474)=115.9\ {\rm meV}.
\end{equation}
Both factors are negative: compression opens the gap. In joules the shift is $1.86\times10^{-20}$~J.

\subsection*{(c) Heavy--light hole splitting}

\paragraph{Orbitals under strain.} By cubic symmetry, the linear energy shift of the orbital $X$ has the form $l\,e_{xx}+m(e_{yy}+e_{zz})$, with two constants $l$ and $m$; those of $Y$ and $Z$ follow by exchanging axes. There are no matrix elements between different orbitals, because the twofold rotation about the $x$ axis, $(x,y,z)\to(x,-y,-z)$, is a symmetry of the zinc-blende crystal and leaves the diagonal strains unchanged. It leaves $X$ unchanged but reverses $Y$ and $Z$, so the elements between $X$ and $Y$ and between $X$ and $Z$ equal their own negatives and vanish. The rotation about the $y$ axis removes the element between $Y$ and $Z$ in the same way.

Since $e_{yy}+e_{zz}=T-e_{xx}$, the shift of $X$ is $mT+(l-m)e_{xx}$. The mean over the three orbitals is $(l+2m)T/3$, so $a_v=(l+2m)/3$. Define $b=(l-m)/3$. Then $m=a_v-b$, and the shift of orbital $i$ becomes
\begin{equation}
a_vT+3b\left(e_{ii}-\tfrac13T\right),\qquad i=x,y,z.
\end{equation}
For the present strain,
\begin{align}
e_{xx}-\tfrac13T&=\tfrac13(3e_{xx}-2e_{xx}-e_{zz})=\tfrac13(e_{xx}-e_{zz}),\\
e_{zz}-\tfrac13T&=\tfrac13(3e_{zz}-2e_{xx}-e_{zz})=-\tfrac23(e_{xx}-e_{zz}).
\end{align}
With the shear energy
\begin{equation}
S=b(e_{xx}-e_{zz}),
\end{equation}
$X$ and $Y$ move by $+S$ and $Z$ by $-2S$. The common shift $a_vT$ moves all valence levels together; from here on valence energies are measured without it.

\paragraph{Spin-orbit states.} Put the zero of energy at the unstrained valence top. With angular momenta in units of $\hbar$, and assuming that strain does not alter the spin-orbit interaction,
\begin{equation}
H_{\rm so}=\frac{2\Delta}{3}\left(\mathbf L\cdot\mathbf s-\frac12\right),\qquad
\mathbf L\cdot\mathbf s=\frac12\left[j(j+1)-2-\frac34\right].
\end{equation}
For $j=\tfrac32$, $\mathbf L\cdot\mathbf s=\tfrac12$ and the energy is $0$. For $j=\tfrac12$, $\mathbf L\cdot\mathbf s=-1$ and the energy is $-\Delta$.

Let $|0\rangle=Z$ and $|+\rangle=-(X+iY)/\sqrt2$ be the orbitals with $m_l=0$ and $1$. The state with $m_j=\tfrac32$ is $|{\rm hh}\rangle=|+\rangle{\uparrow}$. Applying $J_-=L_-+s_-$ to it gives, on one side, $\sqrt3\,|\tfrac32,\tfrac12\rangle$ and, on the other, $\sqrt2\,|0\rangle{\uparrow}+|+\rangle{\downarrow}$. Hence
\begin{align}
|{\rm lh}\rangle&=\sqrt{\tfrac23}\,|0\rangle{\uparrow}+\sqrt{\tfrac13}\,|+\rangle{\downarrow},\\
|{\rm so}\rangle&=-\sqrt{\tfrac13}\,|0\rangle{\uparrow}+\sqrt{\tfrac23}\,|+\rangle{\downarrow},
\end{align}
where the second state has $j=\tfrac12$ and follows from orthogonality, up to a phase. The states with negative $m_j$ are time-reversed partners with the same energies.

\paragraph{Strain in this basis.} The strain treats $X$ and $Y$ alike and does not act on spin, so it conserves $m_j$. The heavy hole is alone with $m_j=\tfrac32$ and contains no $Z$; its energy in this six-state model is
\begin{equation}
E_{\rm hh}=S .
\end{equation}
For $m_j=\tfrac12$ there are two states. The strain gives $-2S$ on $|0\rangle$ and $+S$ on $|+\rangle$, so its matrix elements are
\begin{align}
\langle{\rm lh}|V|{\rm lh}\rangle&=\tfrac23(-2S)+\tfrac13S=-S,\\
\langle{\rm so}|V|{\rm so}\rangle&=\tfrac13(-2S)+\tfrac23S=0,\\
\langle{\rm lh}|V|{\rm so}\rangle&=-\tfrac{\sqrt2}{3}(-2S)+\tfrac{\sqrt2}{3}S=\sqrt2\,S.
\end{align}
Adding the spin-orbit energy gives
\begin{equation}
H_{1/2}=\begin{pmatrix}-S&\sqrt2\,S\\ \sqrt2\,S&-\Delta\end{pmatrix}.
\end{equation}
If the off-diagonal element were dropped, the splitting would be $S-(-S)=2S$.

\paragraph{Levels.} The eigenvalue condition is $(E+S)(E+\Delta)=2S^2$, or
\begin{equation}
E^2+(S+\Delta)E+S\Delta-2S^2=0 .
\end{equation}
Its roots are
\begin{equation}
E_\pm=\frac{-(S+\Delta)\pm R}{2},
\end{equation}
with
\begin{equation}
R^2=(S+\Delta)^2-4S\Delta+8S^2=(\Delta-S)^2+8S^2=\Delta^2-2S\Delta+9S^2 .
\end{equation}
At $S=0$, $R=\Delta$ and $E_+=0$, so the upper root is the light hole. Therefore
\begin{equation}
\delta=S-E_+=\frac{3S+\Delta-R}{2}. \label{eq:split}
\end{equation}
A second form is useful. Multiply numerator and denominator by $3S+\Delta+R$ and use $(3S+\Delta)^2-R^2=8S\Delta$:
\begin{equation}
\delta=\frac{4S\Delta}{3S+\Delta+R}. \label{eq:ratio}
\end{equation}

\paragraph{Numbers.} The shear energy is
\begin{equation}
S=(-1.96\ {\rm eV})(-0.013508-0.014126)=54.16\ {\rm meV}.
\end{equation}
It is positive, so the heavy hole rises. Next,
\begin{equation}
R=\sqrt{(350-54.16)^2+8(54.16)^2}\ {\rm meV}=333.15\ {\rm meV},
\end{equation}
and
\begin{equation}
\delta=\tfrac12\left(3\times54.16+350-333.15\right)\ {\rm meV}=89.7\ {\rm meV},
\end{equation}
or $1.44\times10^{-20}$~J. The extra digits in the intermediate values keep the arithmetic traceable; with rounded parameters, about 90~meV is a fair statement of the result.

The linear estimate is $2S=108.3$~meV. The coupling lowers it by 17\,\% of that value. The reason is level repulsion: the light hole is the upper of two coupled levels and is pushed up, from $-S=-54.2$~meV to $E_+=-35.5$~meV, towards the heavy hole.

For small $|S|/\Delta$, expand the root:
\begin{equation}
R\simeq\Delta-S+\frac{4S^2}{\Delta-S}
\simeq\Delta-S+\frac{4S^2}{\Delta}+\frac{4S^3}{\Delta^2}.
\end{equation}
Inserting this in (\ref{eq:split}) yields
\begin{equation}
\delta\simeq2S-\frac{2S^2}{\Delta}-\frac{2S^3}{\Delta^2}.
\end{equation}
The first two terms give 91.6~meV, so most of the reduction is of second order in the strain.

The light hole now contains some of the $j=\tfrac12$ state. Its weight $w$ follows from the dependence of $E_+$ on $\Delta$ at fixed $S$. Since $\partial H_{1/2}/\partial\Delta=-|{\rm so}\rangle\langle{\rm so}|$, the derivative of the eigenvalue is $-w$, and
\begin{equation}
w=-\frac{\partial E_+}{\partial\Delta}=\frac12\left(1-\frac{\Delta-S}{R}\right)=5.6\,\% .
\end{equation}

\subsection*{(d) Gap to each edge}

The conduction edge moves by $a_cT$ and the valence edges by $a_vT+S$ and $a_vT+E_+$. In the differences only $a_c-a_v=a_g$ remains:
\begin{align}
\delta E_{g,{\rm hh}}&=a_gT-S=115.9-54.2=61.7\ {\rm meV},\\
\delta E_{g,{\rm lh}}&=a_gT-E_+=115.9+35.5=151.4\ {\rm meV}.
\end{align}
The smallest gap is the one to the heavy hole. It grows by only about half of the hydrostatic shift, because the shear part of the strain raises the heavy-hole edge.

These are band edges of a uniformly strained bulk crystal. In a thin quantum well, confinement shifts heavy and light holes by different amounts, and the observed level separation then differs from $\delta$. For this diagonal strain, the twofold rotations used in (c) also forbid any spin-independent coupling at $\mathbf k=0$ between the $s$-like conduction state and $X$, $Y$, $Z$: the conduction state is unchanged by them, while each orbital is reversed by at least one of them. A spin-dependent coupling between the conduction state and the heavy hole is allowed by symmetry, and the model omits it.

\section*{Variation 1: strain of the opposite sign}

Suppose that the same layer parameters apply but all strains are reversed, as on a substrate of larger lattice constant. What is $\delta$?

\medskip
Only the sign of $S$ changes: $S=-54.16$~meV. Equation (\ref{eq:split}) gives
\begin{equation}
\delta=\tfrac12\left[-3\times54.16+350-\sqrt{(350+54.16)^2+8(54.16)^2}\right]{\rm meV}
=-122.4\ {\rm meV}.
\end{equation}
The light hole is now on top, and the magnitude exceeds the linear value of 108.3~meV. The split-off state still pushes the light hole up, but this time away from the heavy hole. The push is $122.36-108.33=14.0$~meV, less than the 18.7~meV found in compression: the coupling has the same magnitude, but the separation of the uncoupled levels is $\Delta-S$, which is larger for negative $S$.

\section*{Variation 2: the limit of large shear energy}

What does the formula give for $S\gg\Delta$, and why?

\medskip
Divide numerator and denominator of (\ref{eq:ratio}) by $S>0$:
\begin{equation}
\delta=\frac{4\Delta}{3+\Delta/S+\sqrt{9-2\Delta/S+\Delta^2/S^2}}
\;\longrightarrow\;\frac{4\Delta}{6}=\frac{2\Delta}{3}=233.3\ {\rm meV}.
\end{equation}
The splitting saturates although the strain grows. In this limit the orbital $Z$ lies far below $X$ and $Y$, and both upper levels consist of $X$ and $Y$. Within these two orbitals $L_x$ and $L_y$ have no matrix elements, so $\mathbf L\cdot\mathbf s$ reduces to $L_zs_z=\pm\tfrac12$. The spin-orbit energies are then $0$ for the heavy hole and $\tfrac{2\Delta}{3}(-\tfrac12-\tfrac12)=-\tfrac{2\Delta}{3}$ for the other level. Strain no longer separates the two; the spin-orbit interaction does.

This is a limit of the formula, not a prediction for a real layer: $S\gg\Delta$ would need strains far beyond the range in which linear elasticity and linear deformation potentials can be trusted.

Numbers in the example were calculated in double precision.
